# Quantum Capacitance of a Two-Valley Silicon Channel as an Oxide Thickness: a program that tests the result

```python
"""Quantum capacitance of a silicon inversion channel as an oxide thickness.

Result under test: one filled subband with valley degeneracy g_v and in-plane
mass m_r (units of the electron mass) adds, in the degenerate limit,
    t_q = kappa_ox * a_B / (4 * g_v * m_r)
to the equivalent oxide thickness; a_B is the Bohr radius.
The total is t_ox + t_conf + t_q, where t_conf comes from the shift of the
confined level E0 with sheet density n.
Units inside the program: eV, nm, and sheet density in nm^-2 (1e14 cm^-2).
Model: effective mass, hard walls, Hartree potential, no exchange-correlation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

HB = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/2m0, eV nm^2
Q = const.e / const.epsilon_0 * 1e9                     # e^2/eps0, eV nm
BOHR = const.physical_constants["Bohr radius"][0] * 1e9
KT = const.k * 300.0 / const.e
K_OX, K_SI = 3.9, 11.7
M_T, M_L = 0.19, 0.916
T_OX, WIDTH, N_S = 0.8, 3.0, 0.1


def dos(valleys, mass):
    """Density of states with two spins, per eV and nm^2."""
    return valleys * mass / (2 * np.pi * HB)


def thickness(valleys, mass):
    return K_OX * BOHR / (4 * valleys * mass)


def counted_dos(valleys, mx, my, box=2000.0, e_low=0.04, e_high=0.08):
    """Count periodic plane waves in a square box between two energies."""
    top = int(np.sqrt(e_high * max(mx, my) / HB) * box / (2 * np.pi)) + 2
    k = 2 * np.pi / box * np.arange(-top, top + 1)
    energy = HB * (k[:, None]**2 / mx + k[None, :]**2 / my)
    states = np.count_nonzero((energy > e_low) & (energy <= e_high))
    return 2 * valleys * states / (box**2 * (e_high - e_low))


def levels(potential, step, mass, count=3):
    c = HB / mass / step**2
    return eigh_tridiagonal(2 * c + potential,
                            -c * np.ones(len(potential) - 1),
                            select="i", select_range=(0, count - 1))


def solve_film(n, width, points=300):
    """Self-consistent film with one filled subband and zero back field."""
    step = width / (points + 1)
    z = step * np.arange(1, points + 1)
    potential = np.zeros(points)
    for _ in range(1000):
        energies, vectors = levels(potential, step, M_L)
        prob = vectors[:, 0]**2
        tail = np.cumsum(prob[::-1])[::-1]   # charge fraction beyond a cell
        new = Q * n / K_SI * step * np.cumsum(tail)
        change = np.max(np.abs(new - potential))
        if change < 1e-10:
            break
        potential += 0.4 * (new - potential)
    assert change < 1e-10, "self-consistency not reached"
    psi = np.concatenate(([0.0], vectors[:, 0], [0.0]))
    kinetic = HB / M_L / step**2 * np.sum(np.diff(psi)**2)
    field_energy = Q * n**2 / (2 * K_SI) * step * np.sum(tail**2)
    other = levels(potential, step, M_T)[0]
    return dict(e=energies, other=other, z_mean=np.sum(prob * z),
                kinetic=kinetic, field=field_energy)


def total_energy(n, film):
    """Energy per area: oxide field, silicon field, confinement, in-plane."""
    k_fermi = np.sqrt(4 * np.pi * n / (2 * 2))
    plane = quad(lambda k: 4 * HB * k**2 / M_T * k / (2 * np.pi),
                 0, k_fermi, epsabs=1e-14)[0]
    oxide = Q * n**2 * T_OX / (2 * K_OX)
    return oxide + film["field"] + n * film["kinetic"] + plane


def density_quad(mu, edges, weights):
    """Electron density from numerical Fermi integrals."""
    total = 0.0
    for edge, weight in zip(edges, weights):
        end = max(mu, edge) + 40 * KT
        total += weight * quad(lambda x: expit((mu - x) / KT), edge, end,
                               epsabs=1e-13, epsrel=1e-12, limit=200)[0]
    return total


def slope_quad(mu, edges, weights, d=1e-3):
    return (density_quad(mu + d, edges, weights)
            - density_quad(mu - d, edges, weights)) / (2 * d)


# Density of states: plane-wave counting against the formula
D = dos(2, M_T)
D_OTHER = dos(4, np.sqrt(M_T * M_L))
D_count = counted_dos(2, M_T, M_T)
D_other_count = counted_dos(4, M_T, M_L)
assert abs(D_count / D - 1) < 5e-3           # finite-box edge fluctuations
assert abs(D_other_count / D_OTHER - 1) < 5e-3

# Thickness: Bohr-radius formula against the counted density of states
t_q = thickness(2, M_T)
t_count = K_OX / (Q * D_count)
assert abs(t_count / t_q - 1) < 5e-3
assert round(t_q, 2) == 0.14
c_q = D * const.e * 1e20                     # microfarad per cm^2

# Series law: second difference of total energy against three thicknesses
dn = 0.02 * N_S
film = solve_film(N_S, WIDTH)
up, down = solve_film(N_S + dn, WIDTH), solve_film(N_S - dn, WIDTH)
slope_e0 = (up["e"][0] - down["e"][0]) / (2 * dn)
t_conf = K_OX / Q * slope_e0
t_sum = T_OX + t_conf + t_q
curvature = (total_energy(N_S + dn, up) - 2 * total_energy(N_S, film)
             + total_energy(N_S - dn, down)) / dn**2
t_energy = K_OX / Q * curvature
assert abs(t_energy / t_sum - 1) < 1e-3      # finite-difference error
c_gate = K_OX * const.epsilon_0 / (t_sum * 1e-9) * 100
c_ox = K_OX * const.epsilon_0 / (T_OX * 1e-9) * 100

# One-subband condition in a thin and in a thick film
filling = N_S / D
gap_same = film["e"][1] - film["e"][0]
gap_other = film["other"][0] - film["e"][0]
assert filling < min(gap_same, gap_other)
thick = solve_film(N_S, 15.0, points=600)
gap_thick = min(thick["e"][1], thick["other"][0]) - thick["e"][0]
assert gap_thick < filling

# Thermal formula for one subband, at high and low density
thermal = {}
for n in (N_S, 0.1 * N_S):
    mu = KT * np.log(np.expm1(n / (D * KT)))
    assert abs(density_quad(mu, [0.0], [D]) / n - 1) < 1e-7
    factor = -np.expm1(-n / (D * KT))
    numeric = slope_quad(mu, [0.0], [D]) / D
    assert abs(numeric / factor - 1) < 1e-3  # central-difference error
    thermal[n] = (mu, factor, t_q / factor)

# Higher subbands at 300 K with the level positions held fixed
edges = np.concatenate((film["e"], film["other"])) - film["e"][0]
weights = np.array([D] * 3 + [D_OTHER] * 3)


def density_closed(mu):
    return np.sum(weights * KT * np.logaddexp(0, (mu - edges) / KT))


mu_many = brentq(lambda x: density_closed(x) - N_S, -1.0, 1.0, xtol=1e-13)
assert abs(density_quad(mu_many, edges, weights) / N_S - 1) < 1e-7
slope_many = np.sum(weights * expit((mu_many - edges) / KT))
assert abs(slope_quad(mu_many, edges, weights) / slope_many - 1) < 1e-3
t_many = K_OX / (Q * slope_many)
share = D * KT * np.logaddexp(0, mu_many / KT) / N_S

print("INPUTS")
print(f"in-plane mass, long-axis mass: {M_T}, {M_L} m0")
print(f"relative permittivity, SiO2 and Si: {K_OX}, {K_SI}")
print(f"oxide equivalent thickness: {T_OX} nm; film: {WIDTH} nm")
print(f"sheet density: {N_S * 1e14:.1e} cm^-2")
print(f"Bohr radius: {BOHR:.5f} nm; kT at 300 K: {KT * 1e3:.2f} meV")
print("DEGENERATE LIMIT, TWO VALLEYS")
print(f"density of states, formula: {D * 1e14:.4e} eV^-1 cm^-2")
print(f"density of states, counted: {D_count * 1e14:.4e} eV^-1 cm^-2")
print(f"quantum capacitance: {c_q:.2f} uF/cm^2")
print(f"quantum thickness t_q, formula: {t_q:.4f} nm")
print(f"quantum thickness t_q, counted states: {t_count:.4f} nm")
print(f"one valley, mass 0.05: t_q = {thickness(1, 0.05):.3f} nm")
print("SELF-CONSISTENT 3 nm FILM, ZERO TEMPERATURE")
print(f"level E0 above interface band edge: {film['e'][0] * 1e3:.1f} meV")
print(f"mean electron distance from oxide: {film['z_mean']:.3f} nm")
print(f"filling energy n/D: {filling * 1e3:.1f} meV")
print(f"gap to next level, same valleys: {gap_same * 1e3:.1f} meV")
print(f"gap to lowest level, other valleys: {gap_other * 1e3:.1f} meV")
print(f"dE0/dn: {slope_e0:.4f} eV nm^2")
print(f"confinement thickness t_conf: {t_conf:.4f} nm")
print(f"total thickness, sum of three: {t_sum:.4f} nm")
print(f"total thickness, from energy: {t_energy:.4f} nm")
print(f"oxide capacitance alone: {c_ox:.3f} uF/cm^2")
print(f"gate capacitance: {c_gate:.3f} uF/cm^2")
print(f"t_q share of total thickness: {100 * t_q / t_sum:.1f} percent")
print("15 nm FILM, SAME DENSITY, ONE SUBBAND ASSUMED")
print(f"gap to next level of any valley: {gap_thick * 1e3:.1f} meV")
print("300 K")
print(f"D*kT: {D * KT * 1e14:.3e} cm^-2")
for n, (mu, factor, t_value) in thermal.items():
    print(f"one subband, n = {n * 1e14:.1e} cm^-2: mu = {mu * 1e3:.1f} meV")
    print(f"  C_q/(e^2 D) = {factor:.4f}; t_q = {t_value:.4f} nm")
print(f"D of four other valleys: {D_OTHER * 1e14:.4e} eV^-1 cm^-2")
print(f"six fixed levels, n = {N_S * 1e14:.1e} cm^-2:")
print(f"  mu = {mu_many * 1e3:.1f} meV; t_q = {t_many:.4f} nm")
print(f"  electrons in lowest subband: {100 * share:.1f} percent")
print("PASS")
```

Printed output:

```
INPUTS
in-plane mass, long-axis mass: 0.19, 0.916 m0
relative permittivity, SiO2 and Si: 3.9, 11.7
oxide equivalent thickness: 0.8 nm; film: 3.0 nm
sheet density: 1.0e+13 cm^-2
Bohr radius: 0.05292 nm; kT at 300 K: 25.85 meV
DEGENERATE LIMIT, TWO VALLEYS
density of states, formula: 1.5874e+14 eV^-1 cm^-2
density of states, counted: 1.5875e+14 eV^-1 cm^-2
quantum capacitance: 25.43 uF/cm^2
quantum thickness t_q, formula: 0.1358 nm
quantum thickness t_q, counted states: 0.1358 nm
one valley, mass 0.05: t_q = 1.032 nm
SELF-CONSISTENT 3 nm FILM, ZERO TEMPERATURE
level E0 above interface band edge: 198.5 meV
mean electron distance from oxide: 1.236 nm
filling energy n/D: 63.0 meV
gap to next level, same valleys: 133.4 meV
gap to lowest level, other valleys: 180.8 meV
dE0/dn: 1.2964 eV nm^2
confinement thickness t_conf: 0.2794 nm
total thickness, sum of three: 1.2152 nm
total thickness, from energy: 1.2152 nm
oxide capacitance alone: 4.316 uF/cm^2
gate capacitance: 2.842 uF/cm^2
t_q share of total thickness: 11.2 percent
15 nm FILM, SAME DENSITY, ONE SUBBAND ASSUMED
gap to next level of any valley: 28.2 meV
300 K
D*kT: 4.104e+12 cm^-2
one subband, n = 1.0e+13 cm^-2: mu = 60.6 meV
  C_q/(e^2 D) = 0.9126; t_q = 0.1488 nm
one subband, n = 1.0e+12 cm^-2: mu = -33.3 meV
  C_q/(e^2 D) = 0.2163; t_q = 0.6278 nm
D of four other valleys: 6.9708e+14 eV^-1 cm^-2
six fixed levels, n = 1.0e+13 cm^-2:
  mu = 58.0 meV; t_q = 0.1367 nm
  electrons in lowest subband: 96.3 percent
PASS
```
